# A Light Impurity Need Not Bind a Phonon Above the Band: test program

```python
# Result under test: in a harmonic crystal of equivalent atoms on cubic sites, a
# lighter atom, mass M(1-eps), with unchanged force constants binds a mode above the
# band only if eps > eps_c, 1/eps_c = <wm^2/(wm^2-wk^2)>, where wk
# are host frequencies and wm is the band top. eps_c is finite in 3D if the top is
# an isolated quadratic maximum; it is zero in 1D, in 2D, and for a flat band top.
# Scalar lattices: K/M = 1, delta = w^2 - wm^2, wm^2 = 4*dim.
# Diamond lattice: bond matrix has diagonal a = 1 and off-diagonal +-ratio;
# W = M w^2 / a, band top W = 8, x = W - 4.
import numpy as np
from scipy import constants as const, sparse
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import gamma, i0e

# ---------- scalar lattices ----------
LOG_STEP = 0.05
TIME = np.exp(np.arange(-40.0, 80.0, LOG_STEP))


def green(dim, delta, power=1):
    """Average of (w^2 - wk^2)^(-power), power 1 or 2, by a time integral."""
    return LOG_STEP * np.sum(TIME**power * np.exp(-delta * TIME) * i0e(2 * TIME)**dim)


def local_shift(dim, eps):
    """delta of the local mode in the infinite lattice."""
    def condition(log_delta):
        delta = np.exp(log_delta)
        return eps * (4 * dim + delta) * green(dim, delta) - 1
    return np.exp(brentq(condition, np.log(1e-12), np.log(1e4), xtol=1e-13))


def box_top(dim, length, eps):
    """Top level and its weight on the defect, by diagonalising a periodic box."""
    one = np.eye(length)
    ring = sparse.csr_matrix(2 * one - np.roll(one, 1, 0) - np.roll(one, -1, 0))
    matrix = ring
    for _ in range(dim - 1):
        matrix = sparse.kronsum(matrix, ring)
    scale = np.ones(length**dim)
    scale[0] = 1 / np.sqrt(1 - eps)
    matrix = (sparse.diags(scale) @ matrix @ sparse.diags(scale)).tocsr()
    start = np.random.default_rng(1).normal(size=length**dim)
    value, vector = eigsh(matrix, k=1, which='LA', ncv=40, v0=start, tol=1e-12)
    return value[0] - 4 * dim, vector[0, 0]**2


eps_c = 1 / (12 * green(3, 0.0))
watson = np.sqrt(6) / (32 * np.pi**3) * np.prod(gamma(np.array([1, 5, 7, 11]) / 24))
assert abs(eps_c - 1 / (2 * watson)) < 1e-9


def cubic_zone_sum(n):
    c = np.cos((np.arange(n) + 0.5) * 2 * np.pi / n)
    total = c[:, None, None] + c[None, :, None] + c[None, None, :]
    return np.mean(12 / (6 + 2 * total))


# half-shifted meshes have an error 1/n from the integrable singularity: remove it
zone_eps_c = 1 / (2 * cubic_zone_sum(48) - cubic_zone_sum(24))
assert abs(zone_eps_c / eps_c - 1) < 1e-3
assert eps_c < 0.5                       # frozen-neighbour bound for this lattice

box_rows = []
for dim, length, eps in ((1, 200, 0.2), (2, 40, 0.4), (3, 14, 0.5)):
    shift, weight = box_top(dim, length, eps)
    theory = local_shift(dim, eps)
    top = 4 * dim + theory
    fraction = (1 - eps) / (eps**2 * top**2 * green(dim, theory, 2) - eps)
    assert abs(shift - theory) < 1e-5 and abs(weight - fraction) < 1e-4
    box_rows.append((dim, eps, shift, theory, weight, fraction))
assert abs(box_rows[0][2] - 4 * 0.2**2 / (1 - 0.2**2)) < 1e-7
shift_2d = local_shift(2, 0.15)
law_2d = 32 * np.exp(-np.pi / (2 * 0.15))
assert abs(shift_2d / law_2d - 1) < 0.01

eps_near = 1.002 * eps_c
shift_near = local_shift(3, eps_near)
law_near = (np.pi / 3)**2 * (1 / eps_c - 1 / eps_near)**2
assert abs(shift_near / law_near - 1) < 0.03       # leading law, next order is small
top_near = 12 + shift_near
fraction_near = (1 - eps_near) / (eps_near**2 * top_near**2
                                  * green(3, shift_near, 2) - eps_near)
assert fraction_near < 0.05
for delta in np.logspace(-8, 3, 40):               # no root just below threshold
    assert 0.99 * eps_c * (12 + delta) * green(3, delta) < 1

size_rows = []
for length in (10, 20):
    low, low_weight = box_top(3, length, 0.15)
    high, high_weight = box_top(3, length, 0.5)
    law = 12 * 0.15 / (length**3 * (1 - 0.15 / eps_c))
    size_rows.append((length, low, law, low_weight, high, high_weight))
ratios = [row[1] / row[2] for row in size_rows]
assert abs(ratios[1] - 1) < 0.06 and abs(ratios[1] - 1) < abs(ratios[0] - 1)
assert size_rows[1][3] < size_rows[0][3] / 6
assert abs(size_rows[1][4] / size_rows[0][4] - 1) < 0.01

# ---------- diamond lattice ----------
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
CELLS = np.array([[0, 0, 0], [1, 0, 0], [0, 1, 0], [0, 0, 1]])


def bond_matrices(ratio):
    return np.array([(1 - ratio) * np.eye(3) + ratio * np.outer(b, b) for b in BONDS])


def bloch_phases(n, offset):
    angle = (np.arange(n) + offset) * 2 * np.pi / n
    mesh = np.stack(np.meshgrid(angle, angle, angle, indexing='ij'), -1).reshape(-1, 3)
    return np.exp(1j * mesh @ CELLS.T)


def squared_singular_values(ratio, n):
    s = np.einsum('kj,jab->kab', bloch_phases(n, 0.5), bond_matrices(ratio))
    return np.linalg.eigvalsh(s @ s.conj().transpose(0, 2, 1))


def host_average(x, s2):
    """Average of W/(W - W_k) over the host modes."""
    return (x + 4) * np.mean(x / (x * x - s2))


def diamond_threshold(ratio, n=24):
    coarse = host_average(4.0, squared_singular_values(ratio, n))
    fine = host_average(4.0, squared_singular_values(ratio, 2 * n))
    return 1 / (2 * fine - coarse)


def defect_green(ratio, x, n, offset):
    """Host Green function on the defect atom and its four neighbours."""
    phase = bloch_phases(n, offset)
    s = np.einsum('kj,jab->kab', phase, bond_matrices(ratio))
    block = np.zeros((len(phase), 6, 6), complex)
    block[:, :3, :3] = block[:, 3:, 3:] = x * np.eye(3)
    block[:, :3, 3:] = s
    block[:, 3:, :3] = s.conj().transpose(0, 2, 1)
    sites = np.zeros((len(phase), 6, 15), complex)
    sites[:, :3, :3] = np.eye(3)
    for j in range(4):
        sites[:, 3:, 3 + 3*j:6 + 3*j] = phase[:, j].conj()[:, None, None] * np.eye(3)
    full = sites.conj().transpose(0, 2, 1) @ (np.linalg.inv(block) @ sites)
    return full.mean(axis=0).real


def binding(green_matrix, ratio, eps, stiffening, top):
    """A mode lies above W = top if this number exceeds one."""
    change = np.zeros((15, 15))
    change[:3, :3] = (eps * top + 4 * stiffening) * np.eye(3)
    for j, phi in enumerate(bond_matrices(ratio)):
        part = slice(3 + 3*j, 6 + 3*j)
        change[part, part] = stiffening * phi
        change[:3, part] = change[part, :3] = -stiffening * phi
    return np.linalg.eigvals(green_matrix @ change).real.max()


def diamond_box(n, ratio, eps, stiffening=0.0):
    """Top W and mean defect weight of the three highest modes of a periodic box."""
    count = n**3
    matrix = np.zeros((6 * count, 6 * count))
    phi = bond_matrices(ratio)
    for index, cell in enumerate(np.ndindex(n, n, n)):
        for j in range(4):
            other = np.ravel_multi_index(tuple((np.array(cell) + CELLS[j]) % n), (n, n, n))
            p = slice(3 * index, 3 * index + 3)
            q = slice(3 * (count + other), 3 * (count + other) + 3)
            force = phi[j] * (1 + stiffening if index == 0 else 1)
            matrix[p, p] += force
            matrix[q, q] += force
            matrix[p, q] -= force
            matrix[q, p] -= force
    scale = np.ones(6 * count)
    scale[:3] = 1 / np.sqrt(1 - eps)
    matrix *= scale[:, None] * scale[None, :]
    size = 6 * count
    value, vector = eigh(matrix, subset_by_index=[size - 3, size - 1])
    return value[-1], np.sum(vector[:3]**2) / 3


RATIO, F_TOP, HOST, LATTICE = 0.7, 15.5, 28.085, 0.543     # -, THz, u, nm
MASSES = {'Al-27': 26.982, 'C-12': 12.000, 'B-11': 11.009}  # u
force_a = HOST * const.atomic_mass * (2 * np.pi * F_TOP * 1e12)**2 / 8
si_eps_c = diamond_threshold(RATIO)
assert abs(diamond_threshold(RATIO, 18) / si_eps_c - 1) < 3e-3
assert si_eps_c < 0.5
s2_host = squared_singular_values(RATIO, 40)


def frequency(w):
    return F_TOP * np.sqrt(w / 8)


results = {}
for name, mass in MASSES.items():
    eps = 1 - mass / HOST
    if eps > si_eps_c:
        x = brentq(lambda y: eps * host_average(y, s2_host) - 1, 4.05, 400)
        second = np.mean((x * x + s2_host) / (x * x - s2_host)**2)
        fraction = (1 - eps) / (eps**2 * (x + 4)**2 * second - eps)
        results[name] = (eps, x + 4, fraction)
    else:
        results[name] = (eps, None, None)
assert results['Al-27'][1] is None and results['C-12'][1] is not None

eps_b, w_b, fraction_b = results['B-11']
w_box, weight_box = diamond_box(6, RATIO, eps_b)
assert abs(w_box / w_b - 1) < 1e-3 and abs(weight_box - fraction_b) < 5e-3
w_soft = diamond_box(5, RATIO, eps_b, -0.2)[0]
w_stiff = diamond_box(5, RATIO, eps_b, 0.2)[0]
assert 8 < w_soft < w_b < w_stiff
doping = 8 / (LATTICE * 1e-7)**3 / (2 * 6**3)

# altered bonds: on equal meshes the Green function and the box must agree exactly
eps_al = results['Al-27'][0]
g_box = defect_green(RATIO, 4.5, 4, 0.0)
eta_test = brentq(lambda e: binding(g_box, RATIO, eps_al, e, 8.5) - 1, 0, 10)
assert abs(diamond_box(4, RATIO, eps_al, eta_test)[0] - 8.5) < 1e-7
g_top = 2 * defect_green(RATIO, 4.0, 32, 0.5) - defect_green(RATIO, 4.0, 16, 0.5)
assert abs(8 * g_top[0, 0] * si_eps_c - 1) < 5e-3
eta_al = brentq(lambda e: binding(g_top, RATIO, eps_al, e, 8.0) - 1, 0, 10)
eta_zero = brentq(lambda e: binding(g_top, RATIO, 0.0, e, 8.0) - 1, 0, 10)

shape_rows = []
for ratio in (0.6, 0.7, 0.83):
    shape_rows.append((ratio, diamond_threshold(ratio),
                       frequency(4 * (1 - ratio)), frequency(4 * (1 + ratio))))
assert shape_rows[0][1] > shape_rows[1][1] > shape_rows[2][1]
assert eps_al < shape_rows[2][1] and results['C-12'][0] > shape_rows[0][1]

# flat band top (ratio = 1): a tiny mass reduction already binds a mode in 3D
eps_flat = 0.002
flat_rows = [(n, (diamond_box(n, 1.0, eps_flat)[0] - 8) / 8) for n in (4, 5)]
for _, relative in flat_rows:
    assert abs(relative / (eps_flat / 3) - 1) < 0.03

print('SCALAR LATTICES (w^2 in units of K/M)')
print(f'simple cubic threshold eps_c = {eps_c:.6f}; zone sum {zone_eps_c:.6f}')
print(f'F at band top = {1/eps_c:.5f}; threshold mass ratio M\'/M = {1-eps_c:.5f}')
print('dim  eps   delta(box)  delta(theory)  defect weight(box)  (theory)')
for row in box_rows:
    print('%d    %.2f  %.6f    %.6f       %.5f             %.5f' % row)
print(f'2D, eps=0.15: delta = {shift_2d:.4e}, exponential law {law_2d:.4e}')
print(f'3D, eps=1.002 eps_c: delta = {shift_near:.3e}, quadratic law {law_near:.3e}')
print(f'   energy fraction on defect there = {fraction_near:.4f}')
print('3D boxes: L, eps=0.15 delta, 1/N law, weight; eps=0.50 delta, weight')
for row in size_rows:
    print('%d  %.4e  %.4e  %.2e;  %.5f  %.4f' % row)
print('SILICON-LIKE DIAMOND CRYSTAL')
print(f'inputs: top {F_TOP} THz, b/a {RATIO}, host mass {HOST} u, lattice {LATTICE} nm')
print(f'force constant a = {force_a:.2f} N/m')
print(f'threshold eps_c = {si_eps_c:.4f}; threshold mass = {HOST*(1-si_eps_c):.2f} u')
for name, (eps, w, fraction) in results.items():
    text = f'{name}: mass {MASSES[name]:.3f} u, eps = {eps:.4f}, '
    if w is None:
        print(text + f'no local mode, eps/eps_c = {eps/si_eps_c:.3f}')
    else:
        print(text + f'mode {frequency(w):.2f} THz, fraction on atom {fraction:.3f}')
wavenumber = frequency(w_b) * 1e12 / const.c / 100
print(f'B-11 mode converted: {wavenumber:.0f} cm^-1')
print('NEGLECTED EFFECTS')
print('b/a, eps_c, transverse acoustic and optical at zone edge X (THz)')
for row in shape_rows:
    print('%.2f  %.4f  %.2f  %.2f' % row)
print(f'B-11 with bonds -20%: {frequency(w_soft):.2f} THz; '
      f'+20%: {frequency(w_stiff):.2f} THz')
print(f'bond stiffening that binds a mode at Al-27: {100*eta_al:.1f} %')
print(f'same with no mass change: {100*eta_zero:.1f} %')
print(f'B-11 array at {doping:.2e} cm^-3: top mode moves by '
      f'{1000*(frequency(w_box)-frequency(w_b)):.4f} GHz')
thermal = frequency(w_b) * (1 - np.sqrt(0.98))
print(f'uniform 2% cut in force constants lowers the B-11 mode by {thermal:.3f} THz')
print(f'FLAT BAND TOP (b/a = 1), eps = {eps_flat}: eps/3 = {eps_flat/3:.4e}')
for n, relative in flat_rows:
    print(f'   box of {2*n**3} atoms: (w^2-wm^2)/wm^2 = {relative:.4e}')
print('done: every assertion held')
```

Output:

```
SCALAR LATTICES (w^2 in units of K/M)
simple cubic threshold eps_c = 0.329731; zone sum 0.329723
F at band top = 3.03277; threshold mass ratio M'/M = 0.67027
dim  eps   delta(box)  delta(theory)  defect weight(box)  (theory)
1    0.20  0.166667    0.166667       0.33333             0.33333
2    0.40  0.687856    0.687856       0.51038             0.51038
3    0.50  1.858932    1.858932       0.73063             0.73063
2D, eps=0.15: delta = 9.0631e-04, exponential law 9.0621e-04
3D, eps=1.002 eps_c: delta = 4.024e-05, quadratic law 4.018e-05
   energy fraction on defect there = 0.0068
3D boxes: L, eps=0.15 delta, 1/N law, weight; eps=0.50 delta, weight
10  3.0715e-03  3.3022e-03  2.47e-03;  1.85894  0.7306
20  3.9786e-04  4.1278e-04  3.32e-04;  1.85893  0.7306
SILICON-LIKE DIAMOND CRYSTAL
inputs: top 15.5 THz, b/a 0.7, host mass 28.085 u, lattice 0.543 nm
force constant a = 55.29 N/m
threshold eps_c = 0.1533; threshold mass = 23.78 u
Al-27: mass 26.982 u, eps = 0.0393, no local mode, eps/eps_c = 0.256
C-12: mass 12.000 u, eps = 0.5727, mode 18.85 THz, fraction on atom 0.744
B-11: mass 11.009 u, eps = 0.6080, mode 19.47 THz, fraction on atom 0.769
B-11 mode converted: 650 cm^-1
NEGLECTED EFFECTS
b/a, eps_c, transverse acoustic and optical at zone edge X (THz)
0.60  0.1873  6.93  13.86
0.70  0.1533  6.00  14.29
0.83  0.0983  4.52  14.83
B-11 with bonds -20%: 17.52 THz; +20%: 21.26 THz
bond stiffening that binds a mode at Al-27: 7.4 %
same with no mass change: 9.8 %
B-11 array at 1.16e+20 cm^-3: top mode moves by 0.0000 GHz
uniform 2% cut in force constants lowers the B-11 mode by 0.196 THz
FLAT BAND TOP (b/a = 1), eps = 0.002: eps/3 = 6.6667e-04
   box of 128 atoms: (w^2-wm^2)/wm^2 = 6.7406e-04
   box of 250 atoms: (w^2-wm^2)/wm^2 = 6.7157e-04
done: every assertion held
```
